\section*{Minimum dopant diffusivity under local interstitial-vacancy equilibrium}

\section{A fit that no uniform supersaturation can rescue}

A diffusion calculation for silicon needs one number for each dopant: the fraction $f$ of its diffusivity carried by interstitials. Suppose that $f=0.90$ has been entered, and that a measured profile calls for a diffusivity of $0.30$ times the equilibrium value. One must decide whether to go on adjusting the interstitial supersaturation or to change the model. If interstitials and vacancies are in local equilibrium, few dopant atoms are paired, none are held in immobile clusters and the pair reactions are fast compared with the spreading of the profile, the relative diffusivity for $f=0.90$ cannot fall below $0.60$. No spatially uniform supersaturation will then fit the profile; either $f$ or one of these assumptions must go.

The bound behind this decision is
\begin{equation}
\frac{D}{D^*}\ge 2\sqrt{f(1-f)},\qquad
s_{\min}=\sqrt{\frac{1-f}{f}},\qquad 0<f<1,
\label{result}
\end{equation}
where equality holds at $s=s_{\min}$. Here $s=C_I/C_I^*$ is the interstitial supersaturation and $v=C_V/C_V^*$ its vacancy counterpart. A star marks thermal equilibrium at the same temperature and Fermi level. All relations between these ratios are dimensionless.

The fraction $f$ is a share of the equilibrium \emph{diffusivity}. It is not the fraction of dopant atoms on interstitial sites, which may be tiny even when $f$ is near one.

\section{Local equilibrium}

Interstitials and vacancies annihilate in pairs and are generated thermally in pairs. With recombination coefficient $k$,
\begin{equation}
\frac{dC_I}{dt}=\frac{dC_V}{dt}=-k\left(C_IC_V-C_I^*C_V^*\right).
\label{recomb}
\end{equation}
The generation term is fixed by requiring zero net rate at equilibrium. The difference $C_I-C_V$ is conserved, so recombination alone restores $s=1$ only if this difference already has its equilibrium value. It stops when $C_IC_V=C_I^*C_V^*$, that is, when
\begin{equation}
sv=1 .
\label{local}
\end{equation}
This is local equilibrium: an excess of one defect coexists with a deficit of the other.

To find the rate of approach, add a small $\delta$ to both concentrations of a state that obeys (\ref{local}). The product changes by $(C_I+C_V)\delta+\delta^2$, and to first order
\begin{equation}
\frac{d\delta}{dt}=-k(C_I+C_V)\,\delta,\qquad
t_{\rm rec}=\frac{1}{k(C_I+C_V)} .
\label{trec}
\end{equation}
As an example, take $C_V^*=100\,C_I^*$ and start from $s=1000$, $v=1$. Integration of (\ref{recomb}) ends at $s=900.11$ with $sv=1.000000$. The vacancies are nearly used up, while most of the excess interstitials remain.

\section{First derivation: pair populations and a square}

Let the substitutional dopant $A$ be immobile, and let it move only as a pair $AI$ or $AV$, with pair diffusivities $d_I$ and $d_V$. The dopant is dilute, and few of its atoms are paired at any moment. At equilibrium $C_{AI}/C_A=a$ and $C_{AV}/C_A=b$.

An $AI$ pair forms by $A+I\to AI$ or by the thermal process $A\to AI+V$. It disappears by the two reverse reactions. Let $r_I$ be its dissociation rate and $x_Iv$ its rate of destruction by vacancies. At equilibrium each reaction must balance its own reverse, which fixes the two formation rates per substitutional atom as $ar_Is$ and $ax_I$. Setting formation equal to loss gives
\begin{equation}
\frac{C_{AI}}{C_A}=a\,\frac{r_Is+x_I}{r_I+x_Iv}.
\label{pair}
\end{equation}
Under local equilibrium $v=1/s$. The numerator is then $s(r_I+x_I/s)$, whose bracket cancels the denominator:
\begin{equation}
\frac{C_{AI}}{C_A}=as,\qquad \frac{C_{AV}}{C_A}=bv=\frac{b}{s}.
\label{mass}
\end{equation}
The second relation follows in the same way with $I$ and $V$ exchanged.

The dopant flux is the sum of the two pair fluxes. With uniform $d_I$ and $d_V$ and no electric drift,
\begin{align}
J&=-d_I\nabla C_{AI}-d_V\nabla C_{AV}\nonumber\\
&=-\nabla\left[\left(ad_Is+\frac{bd_V}{s}\right)C_A\right].
\end{align}
At $s=1$ the bracket multiplying $C_A$ is the equilibrium diffusivity $D^*=ad_I+bd_V$, and the interstitial share is $f=ad_I/D^*$. Hence
\begin{equation}
J=-D^*\nabla(gC_A),\qquad g(s)=fs+\frac{1-f}{s}.
\label{flux}
\end{equation}
For uniform $s$ this is Fick's law with $D=D^*g$.

To find the minimum, write the two terms of $g$ as squares and complete the square:
\begin{align}
\left(\sqrt{fs}-\sqrt{\frac{1-f}{s}}\right)^2
&=fs+\frac{1-f}{s}-2\sqrt{fs\,\frac{1-f}{s}}\nonumber\\
&=g-2\sqrt{f(1-f)} .
\end{align}
The left side cannot be negative, which gives the bound. It vanishes when $fs=(1-f)/s$, or $s^2=(1-f)/f$, which gives $s_{\min}$. At the minimum the two routes carry equal parts of the diffusivity.

For $f<1/2$ the minimum needs an interstitial supersaturation; for $f>1/2$ it needs an undersaturation. At $f=1/2$ it lies at equilibrium and equals one, so such a dopant cannot be retarded. For $f=0$, $g=1/s$, and for $f=1$, $g=s$. Both can be made as small as desired, but neither reaches its lower limit of zero at a finite positive $s$.

\section{Second derivation: the walk of one atom}

Now follow a single dopant atom for a long time $t$ in a crystal with steady, uniform $s$ and $v$. Leave out the cross reactions $AI+V\leftrightarrow A$ and $AV+I\leftrightarrow A$. While substitutional, the atom captures interstitials at a rate $\nu_Is$ and vacancies at a rate $\nu_Vv$, because capture is proportional to the concentration of the partner. The resulting mobile episodes last $1/r_I$ and $1/r_V$ on average.

If the atom spends a total time $T_A$ in the substitutional state, its times in the mobile states are
\begin{equation}
T_I=\frac{\nu_Is}{r_I}T_A,\qquad T_V=\frac{\nu_Vv}{r_V}T_A .
\end{equation}
Displacements in different episodes are independent and have zero mean, so their variances add. Along one axis,
\begin{equation}
\langle x^2\rangle=2d_IT_I+2d_VT_V .
\end{equation}
Define $a=\nu_I/r_I$ and $b=\nu_V/r_V$. Since $t=T_A+T_I+T_V=T_A(1+as+bv)$,
\begin{equation}
D=\frac{\langle x^2\rangle}{2t}=\frac{ad_Is+bd_Vv}{1+as+bv}.
\label{walk}
\end{equation}
When few atoms are paired, the denominator is close to one. Dividing by the value at $s=v=1$ leaves
\begin{equation}
\frac{D}{D^*}=fs+(1-f)v .
\label{additive}
\end{equation}

This holds for any $s$ and $v$ within the stated model. Let their product be $p$, so that $v=p/s$, and measure $s$ on a logarithmic scale from
\begin{equation}
s_p=\sqrt{\frac{p(1-f)}{f}},\qquad s=s_pe^w .
\end{equation}
The two contributions become
\begin{align}
fs&=\sqrt{pf(1-f)}\,e^{w},\\
\frac{(1-f)p}{s}&=\sqrt{pf(1-f)}\,e^{-w}.
\end{align}
Their sum is
\begin{equation}
\frac{D}{D^*}=2\sqrt{pf(1-f)}\,\cosh w .
\label{cosh}
\end{equation}
Since $\cosh w\ge1$, with equality at $w=0$, setting $p=1$ gives (\ref{result}) again. The curve is symmetric in $\ln s$ about its minimum: doubling $s$ from $s_{\min}$ has the same effect as halving it.

\section{What each derivation assumes}

Both derivations need dilute dopants without immobile clusters, a small paired fraction and pair reactions that are fast compared with the spreading of the profile. They differ in three respects.

\emph{Cross reactions.} The first derivation allows them, but needs $sv=1$ for the cancellation in (\ref{pair}). The second reaches (\ref{additive}) without local equilibrium, but leaves them out. If both simplifications are dropped, the additive law fails. Take $f=0.95$, $s=10$, $v=1$, with $r_I=1$, $x_I=0.7$, $r_V=0.5$ and $x_V=0.4$ in a common unit of rate. Equation (\ref{pair}) and its vacancy counterpart give
\begin{equation}
0.95\,\frac{10+0.7}{1+0.7}+0.05\,\frac{0.5+0.4}{0.5+0.4\times10}=5.989,
\end{equation}
whereas (\ref{additive}) gives $9.550$. The thermal formation of $AI$ pairs does not grow with $s$, while at $v=1$ vacancies destroy the pairs at the same rate as in equilibrium. The population of interstitial pairs therefore rises by a factor $10.7/1.7=6.3$ instead of $10$.

\emph{Gradients.} The walk was followed at uniform $s$. The flux (\ref{flux}) also covers a slowly varying $s$:
\begin{equation}
J=-D^*g\nabla C_A-D^*C_A\frac{dg}{ds}\nabla s .
\end{equation}
The second term vanishes at $s_{\min}$, where $dg/ds=0$. In a closed region at zero flux, $gC_A$ is constant and the dopant gathers where $g$ is least. If $s$ runs from $es_{\min}$ to $s_{\min}/e$, (\ref{cosh}) predicts a concentration ratio $\cosh1=1.543$ between the place where $s=s_{\min}$ and the ends. For the same reason, a buried layer centred where $g$ is least can keep a smaller half-width at half maximum than the bound for uniform $s$ would allow. Its variance gains nothing from this. Far from boundaries, (\ref{flux}) leaves the mean position unchanged and gives $d\langle x^2\rangle/dt=2D^*\int gC_A\,dx/\int C_A\,dx$, which cannot fall below $2D^*$ times the minimum of $g$: the narrower peak comes with wider tails.

\emph{Thermodynamics.} The first derivation uses detailed balance to tie the formation of pairs to their loss. The second needs capture proportional to concentration and a mean episode length.

A test that presupposes neither (\ref{mass}) nor (\ref{additive}) follows the decay of a long-wave ripple in the dopant concentration. The three states $A$, $AI$ and $AV$ are coupled by the rates above, cross reactions included, with $a=10^{-5}$, $b=2\times10^{-5}$, $d_I=f$, $d_V=(1-f)/2$ and squared wave number $10^{-3}$ in scaled units. The slowest decay rate divided by the squared wave number is the diffusivity. Along $sv=1$ its numerical minimum, relative to equilibrium, is $0.2801$ at $s=6.999$ for $f=0.02$; the formulas give $0.2800$ and $7.000$. For $f=0.95$ it is $0.4360$ at $0.2294$, against $0.4359$ and $0.2294$.

\section{Retardation and transient enhanced diffusion}

The range of $s$ that slows a dopant follows from the factorization
\begin{equation}
g-1=(s-1)\left(f-\frac{1-f}{s}\right),
\end{equation}
which is checked by multiplying out. The zeros are $s=1$ and $s=(1-f)/f$, and $g<1$ between them. An interstitial excess can therefore retard a dopant if $f<1/2$, but unless $f=0$ a large enough excess enhances it again.

Transient enhanced diffusion after implantation can take a dopant through both regimes. Consider a model dopant with $f=0.02$, with $sv=1$ assumed throughout, while $s$ decays as $s_0e^{-t/\tau}$ from $s_0=1000$ to $1$. This takes $\tau\ln s_0=6.908\,\tau$. Initially $D/D^*=20.00$; below $s=49$ the dopant is retarded, which covers the fraction $\ln49/\ln1000=56.3\%$ of the time. Since $dt=-\tau\,ds/s$, the average is
\begin{align}
\overline{g}&=\frac{1}{\ln s_0}\int_1^{s_0}\left(f+\frac{1-f}{s^2}\right)ds\nonumber\\
&=\frac{f(s_0-1)+(1-f)(1-1/s_0)}{\ln s_0}=3.034 .
\end{align}
The dopant is retarded for more than half of the anneal, and still its average diffusivity is three times the equilibrium value. The early stage dominates: the first decay time, $14\%$ of the anneal, supplies $60\%$ of the integral.

Now let $s$ be uniform with any history that is slow compared with the pair reactions, while $sv=1$ and the temperature and Fermi level stay fixed. The average of $g$ then cannot lie below its minimum. A measured average ratio $r<1$ thus restricts $f$. Squaring $r\ge2\sqrt{f(1-f)}$ gives $f^2-f+r^2/4\ge0$, so that
\begin{equation}
f\le\frac{1-\sqrt{1-r^2}}{2}\quad\text{or}\quad
f\ge\frac{1+\sqrt{1-r^2}}{2}.
\end{equation}
For $r=0.30$ these limits are $0.0230$ and $0.9770$. If $s>1$ throughout, the factorization selects the lower branch; if $s<1$ throughout, the upper one. These are bounds on $f$, not values of it.

\section{A phosphorus marker in silicon}

Consider a buried phosphorus layer at $1273$ K, with vacancies injected from the surface for one hour. Rough inputs are $f=0.95$ and $D^*=10^{-14}$ cm$^2$/s. Then
\begin{align}
s_{\min}&=\sqrt{0.05/0.95}=0.229,\\
D/D^*&=2\sqrt{0.95\times0.05}=0.436 .
\end{align}
The vacancy concentration must be $1/s_{\min}=4.36$ times its equilibrium value. The added spread $\sqrt{2Dt}$ falls from $84.9$ nm at equilibrium to $56.0$ nm. Retardation ends at $s=0.0526$; a deeper undersaturation would enhance diffusion through the vacancy route.

The number is sensitive to $f$. The minimum is $0.60$ for $f=0.90$ and $0.20$ for $f=0.99$. By contrast, an $s$ that is 20\% above $s_{\min}$ raises $D$ by only $1.67\%$, because the minimum is flat.

Whether $sv=1$ holds at the marker depends on recombination. For capture at radius $R$ without a barrier, the steady concentration around a sink is $c_\infty(1-R/r)$. Its inward flux through the sphere $r=R$ is $4\pi RDc_\infty$. Both defects move, so $D$ becomes the sum of their diffusivities:
\begin{equation}
k=4\pi R(D_I+D_V).
\end{equation}
With $R=0.5$ nm, $D_I=5\times10^{-6}$ and $D_V=10^{-7}$ cm$^2$/s, $k=3.20\times10^{-12}$ cm$^3$/s. Taking $C_I^*=10^{12}$ and $C_V^*=10^{14}$ cm$^{-3}$, the concentrations at $s_{\min}$ are $C_I=2.3\times10^{11}$ and $C_V=4.4\times10^{14}$ cm$^{-3}$; these values are used from here on. With them (\ref{trec}) gives $t_{\rm rec}=7.2\times10^{-4}$ s, far below the hour of annealing.

Distance is the stricter condition. Small steady departures $\delta_I,\delta_V$ from a uniform state satisfy
\begin{equation}
D_I\delta_I''=D_V\delta_V''=k(C_V\delta_I+C_I\delta_V).
\end{equation}
The combination $u=C_V\delta_I+C_I\delta_V$, which measures the error in $C_IC_V$, therefore obeys
\begin{equation}
u''=\frac{u}{L^2},\qquad
\frac1{L^2}=k\left(\frac{C_V}{D_I}+\frac{C_I}{D_V}\right).
\end{equation}
Here $L=591$ nm, and a marker at $3000$ nm lies about five such lengths deep. If a recombination barrier $E$ multiplies $k$ by $e^{-E/k_BT}$, then $L$ grows by $e^{E/2k_BT}$. It reaches the marker depth at
\begin{equation}
E=2k_BT\ln\frac{3000}{591}=0.36\ \text{eV},
\end{equation}
with $k_BT=0.1097$ eV. Local equilibrium at the marker needs a barrier well below this value: at $0.2$ eV, $L$ is already about $1500$ nm, half the marker depth.

Two other neglected effects are small. With four pair sites per dopant and a binding energy of $1$ eV for either defect, the paired fraction is about
\begin{equation}
4\,\frac{C_I+C_V}{5\times10^{22}\ \text{cm}^{-3}}\,e^{1\,\text{eV}/k_BT}=3\times10^{-4}.
\end{equation}
For a doping $N=10^{17}$ cm$^{-3}$ and a rough intrinsic density $n_i=10^{19}$ cm$^{-3}$, the conditions $n-p_h=N$ and $np_h=n_i^2$, with $p_h$ the hole density, put the electron density $n$ only $0.5\%$ above $n_i$. The pair reactions are assumed to be fast; their rates are not estimated here.

Phosphorus in lightly doped silicon diffuses mainly by the interstitial route, so a large $f$ is realistic, though its second digit is uncertain. The separate defect concentrations and diffusivities are order-of-magnitude inputs, and $L$ inherits that uncertainty. If $C_V^*$ were $10^{13}$ cm$^{-3}$ at the same product $D_VC_V^*$, $L$ would be about $1700$ nm without any barrier; at $10^{12}$ cm$^{-3}$ it would be about $3400$ nm, more than the marker depth. Local equilibrium at the marker thus rests on the assumed vacancy concentration as well as on the barrier. The depth of $3000$ nm and the one-hour anneal suit a marker experiment; device junctions are usually much shallower and their anneals much shorter. A junction within $L$ of an injecting surface need not satisfy $sv=1$. If the product were $2$ there, (\ref{cosh}) without cross reactions would raise the minimum from $0.436$ to $0.616$, or by 41\%. A product below one would lower it. If cross reactions dominate for both pairs, the direction is reversed, and a product above one lowers the minimum. A measured ratio below the bound can therefore point to a failure of local equilibrium as well as to a wrong $f$. The numerical output lists the inputs and main results for the marker.

\section*{Computed values}
\begin{verbatim}
Minimum D/D* and its s: formula | kinetic model (no unit)
f=0.02: D/D* 0.2800 | 0.2801; s 7.0000 | 6.9991
f=0.50: D/D* 1.0000 | 1.0000; s 1.0000 | 0.9999
f=0.95: D/D* 0.4359 | 0.4360; s 0.2294 | 0.2294
s=10, v=1, f=0.95: additive law D/D* = 9.550
  kinetics without cross reactions = 9.549
  kinetics with cross reactions = 5.989
s*v=2, no cross reactions: minimum D/D* = 0.6166
Slab, s from s_min*e to s_min/e: C max/min = 1.543
Recombination from s=1000, v=1: final s = 900.11
  final product s*v = 1.000000
Phosphorus marker in silicon, rough inputs:
T = 1273 K, kT = 0.1097 eV, f = 0.95
D* = 1.0e-14 cm2/s, anneal = 3600 s
C_I* = 1.0e+12, C_V* = 1.0e+14 cm^-3
D_I = 5.0e-06, D_V = 1.0e-07 cm2/s
capture radius = 0.5 nm, marker depth = 3000 nm
doping = 1.0e+17, n_i = 1.0e+19 cm^-3
lattice sites = 5.0e+22 cm^-3
pair binding = 1.0 eV, pair sites = 4
s_min = 0.2294, v = 4.359, D/D* = 0.4359
D at minimum = 4.359e-15 cm2/s
C_I = 2.294e+11, C_V = 4.359e+14 cm^-3
retardation window: s from 0.0526 to 1
spread sqrt(2Dt): equilibrium 84.9 nm
spread sqrt(2Dt): at minimum 56.0 nm
Neglected effects for the marker:
if f = 0.90: minimum D/D* = 0.6000 at s = 0.3333
if f = 0.99: minimum D/D* = 0.1990 at s = 0.1005
recombination coefficient k = 3.204e-12 cm3/s
recombination time, no barrier = 7.16e-04 s
recovery length, no barrier = 591 nm
barrier making that length the depth = 0.36 eV
recombination time at that barrier = 1.85e-02 s
paired dopant fraction = 3.2e-04
n/n_i - 1 = 0.50 percent
s off by 20 percent: D up 1.67 percent
Model dopant f = 0.02, s decays 1000 to 1:
initial D/D* = 20.00
retarded below s = 49.0
duration = 6.908 decay times
share of time retarded = 56.3 percent
time-averaged D/D* = 3.034
Observed D/D* = 0.30 needs f <= 0.0230
  or f >= 0.9770
\end{verbatim}
